**Resonances of a free-standing multilayer from acoustic transfer matrices**

The program computes longitudinal resonances of a free stack whose layers have thickness d, density rho, sound speed v and impedance Z = rho v. A resonance is a zero of the lower-left element of the total matrix for displacement and stress; for a uniform membrane this gives f_n = n v/(2d), with n = 1, 2, and so on. The program asserts the layer matrix against a matrix exponential of the differential equations, and the uniform law against both a root scan and quadratic finite elements. It also asserts multilayer frequencies, node counts and the phase bound against finite elements, including five random stacks for the frequencies and the bound. Thickness sensitivities are compared with finite differences, and the air-damping estimate with a complex resonance. For 30 nm W / 300 nm Si / 20 nm Al the first mode is at 8.751 GHz, against 14.050 GHz for bare silicon, and the six computed frequencies agree with finite elements to about 1 part in 10^8. For two silicon plates joined by a soft layer, the phase method counts all eight modes below 45 GHz, while a sign scan in 4 GHz steps finds two. The last lines of output size several neglected effects on the first mode, of which film density, interfacial oxide and a weak bond are the largest at the values assumed. Errors in the silicon layer are not included, though 1% in its thickness or sound speed would shift the mode by a comparable amount.

## Numerical check

```python
"""
Longitudinal resonances of a free-standing elastic multilayer.

Result under test: with state (u, s), u = displacement and s = normal stress,
one layer has the transfer matrix
    [[cos p, sin p/(w Z)], [-w Z sin p, cos p]],  p = w d/v,  Z = rho v,
and the free stack resonates where the lower-left element of the product
vanishes. A uniform membrane then has f_n = n v/(2 d), n = 1, 2, ...
A continuous phase finds every mode of a general stack, one for each n.

Symbols: w = angular frequency (rad/ps), d = thickness (nm),
v = longitudinal speed (nm/ps = km/s), rho = density (g/cm3),
Z = impedance (MRayl = 1e6 kg/m2/s), stress in GPa.
A stack is a list of layers (d, rho, v), ordered from z = 0 upward.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

GHZ = 1000.0 / (2 * np.pi)      # rad/ps to GHz


def layer_matrix(w, layer):
    d, rho, v = layer
    p, z = w * d / v, rho * v
    return np.array([[np.cos(p), np.sin(p) / (w * z)],
                     [-w * z * np.sin(p), np.cos(p)]])


def stack_matrix(w, stack):
    total = np.eye(2)
    for layer in stack:
        total = layer_matrix(w, layer) @ total
    return total


def travel_time(stack):
    return sum(d / v for d, rho, v in stack)


def phase_bound(stack):
    z = [rho * v for d, rho, v in stack]
    return sum(np.arcsin(abs(a - b) / (a + b)) for a, b in zip(z, z[1:]))


def end_phase(w, stack):
    theta, z_old = 0.0, None
    for d, rho, v in stack:
        z = rho * v
        if z_old is not None:
            branch = np.pi * np.round(theta / np.pi)
            theta = branch + np.arctan(z_old / z * np.tan(theta - branch))
        theta += w * d / v
        z_old = z
    return theta


def mode(n, stack):
    """Angular frequency of mode n from the guaranteed phase bracket."""
    t, s = travel_time(stack), phase_bound(stack) + 1e-6
    low, high = max(n * np.pi - s, 0.0) / t, (n * np.pi + s) / t
    return brentq(lambda w: end_phase(w, stack) - n * np.pi, low, high,
                  xtol=1e-15, rtol=1e-14)


def scan_roots(stack, grid):
    """Roots seen by a plain sign scan of the lower-left element."""
    def g(w):
        return stack_matrix(w, stack)[1, 0]
    vals = [g(w) for w in grid]
    return np.array([brentq(g, a, b, xtol=1e-15, rtol=1e-14)
                     for a, b, x, y in zip(grid, grid[1:], vals, vals[1:])
                     if x * y < 0])


def finite_elements(stack, count):
    """Quadratic elements, free faces; modes 1..count and their shapes."""
    dt = travel_time(stack) / 300
    pieces = [(int(np.ceil(d / v / dt)), d, rho, v) for d, rho, v in stack]
    size = 2 * sum(p[0] for p in pieces) + 1
    stiff, mass = np.zeros((size, size)), np.zeros((size, size))
    ke = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
    me = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    i = 0
    for number, d, rho, v in pieces:
        h = d / number
        for _ in range(number):
            stiff[i:i + 3, i:i + 3] += rho * v**2 / h * ke
            mass[i:i + 3, i:i + 3] += rho * h * me
            i += 2
    w2, shapes = eigh(stiff, mass, subset_by_index=[0, count])
    assert abs(w2[0]) < 1e-6 * w2[1]        # rigid translation
    return np.sqrt(w2[1:]), shapes[:, 1:]


def amplitudes(w, stack):
    """Squared displacement amplitude per layer, and the final state."""
    state, squares = np.array([1.0, 0.0]), []
    for layer in stack:
        d, rho, v = layer
        squares.append(state[0]**2 + (state[1] / (w * rho * v))**2)
        state = layer_matrix(w, layer) @ state
    return np.array(squares), state


def energy_weights(w, stack):
    squares, _ = amplitudes(w, stack)
    return np.array([l[0] * l[1] for l in stack]) * squares


# Rough typical constants of the three materials
W_FILM, SI, AL = (30.0, 19.3, 5.2), (300.0, 2.33, 8.43), (20.0, 2.70, 6.4)
stack = [W_FILM, SI, AL]
N_MODES = 6

# Layer matrix against the differential equations
for layer in stack:
    d, rho, v = layer
    for w in (0.03, 0.2, 0.7):
        generator = np.array([[0, 1 / (rho * v**2)], [-rho * w**2, 0]])
        direct = expm(generator * d)
        assert np.allclose(direct, layer_matrix(w, layer),
                           rtol=1e-9, atol=1e-11)
assert abs(np.linalg.det(stack_matrix(0.2, stack)) - 1) < 1e-10
areal_mass = sum(d * rho for d, rho, v in stack)
w_small = 1e-5
assert abs(stack_matrix(w_small, stack)[1, 0] / w_small**2
           + areal_mass) < 1e-5 * areal_mass

# Uniform membrane, also when cut into unequal slices
d_si, rho_si, v_si = SI
uniform = np.arange(1, N_MODES + 1) * v_si / (2 * d_si) * 1000
slices = [(70.0, rho_si, v_si), (191.0, rho_si, v_si), (39.0, rho_si, v_si)]
grid = np.linspace(1.0, uniform[-1] + 5, 200) / GHZ
for case in ([SI], slices):
    roots = scan_roots(case, grid) * GHZ
    assert len(roots) == N_MODES
    assert np.allclose(roots, uniform, rtol=1e-9)
fem_uniform = finite_elements([SI], N_MODES)[0] * GHZ
assert np.allclose(fem_uniform, uniform, rtol=1e-6)

# Example stack against finite elements: frequencies, nodes, stress residual
w_modes = np.array([mode(n, stack) for n in range(1, N_MODES + 1)])
w_fem, shapes = finite_elements(stack, N_MODES)
fem_error = np.max(abs(w_modes / w_fem - 1))
assert fem_error < 1e-6
for k, w in enumerate(w_modes):
    u = shapes[:, k]
    assert np.sum(u[1:] * u[:-1] < 0) == k + 1
    squares, final = amplitudes(w, stack)
    assert abs(final[1]) < 1e-8 * w * AL[1] * AL[2] * np.sqrt(squares[-1])

# Random stacks: every mode, and the bound on the phase deviation
rng = np.random.default_rng(4)
for _ in range(5):
    trial = [(rng.uniform(10, 100), rng.uniform(1, 20), rng.uniform(2, 10))
             for _ in range(4)]
    reference = finite_elements(trial, 8)[0]
    found = np.array([mode(n, trial) for n in range(1, 9)])
    assert np.allclose(found, reference, rtol=1e-6)
    deviation = abs(reference * travel_time(trial) - np.pi * np.arange(1, 9))
    assert np.max(deviation) <= phase_bound(trial) + 1e-4

# Two plates joined by a soft layer: a coarse sign scan loses close pairs
soft_layer = (30.0, 1.1, 2.4)
pair_stack = [SI, soft_layer, SI]
scan_step, scan_end = 4.0, 45.0
coarse = np.arange(1.0, scan_end + 0.1, scan_step) / GHZ
coarse_count = len(scan_roots(pair_stack, coarse))
phase_count = int(end_phase(scan_end / GHZ, pair_stack) // np.pi)
fem_pair = finite_elements(pair_stack, 15)[0] * GHZ
fem_count = int(np.sum(fem_pair < scan_end))
assert fem_pair[-1] > scan_end
assert phase_count == fem_count and coarse_count < fem_count

# Thickness sensitivity: energy fraction against finite differences
for n in (1, 2, 3):
    w = w_modes[n - 1]
    weights = energy_weights(w, stack)
    formula = -weights / weights.sum() / np.array([l[0] for l in stack])
    for j in range(3):
        ends = []
        for step in (-0.01, 0.01):
            changed = list(stack)
            changed[j] = (stack[j][0] + step,) + stack[j][1:]
            ends.append(np.log(mode(n, changed)))
        assert abs((ends[1] - ends[0]) / 0.02 / formula[j] - 1) < 1e-4
weights1 = energy_weights(w_modes[0], stack)
fractions = weights1 / weights1.sum()
sensitivity = -fractions[0] / W_FILM[0]        # relative, per nm of W

# Thin-film mass loading and its failure for the thick film
w_bare = mode(1, [SI])
thin = (0.01,) + W_FILM[1:]
thin_shift = mode(1, [thin, SI]) / w_bare - 1
thin_rule = -thin[0] * thin[1] / (d_si * rho_si)
assert abs(thin_shift / thin_rule - 1) < 1e-3
thick_shift = mode(1, [W_FILM, SI]) / w_bare - 1
thick_rule = -W_FILM[0] * W_FILM[1] / (d_si * rho_si)
assert abs(thick_rule - thick_shift) > 0.05

# Recover a tungsten thickness from a finite-element frequency
true_d = 27.3
synthetic = finite_elements([(true_d,) + W_FILM[1:], SI, AL], 1)[0][0]
found_d = brentq(lambda d: mode(1, [(d,) + W_FILM[1:], SI, AL]) - synthetic,
                 15.0, 45.0)
assert abs(found_d - true_d) < 1e-3

# Neglected effects on mode 1
w1 = w_modes[0]
f1 = w1 * GHZ


def shift(changed):
    return mode(1, changed) / w1 - 1


def spring(k):
    """Nearly massless layer with stiffness k (GPa/nm)."""
    thickness, rho = 0.1, 1e-4
    return (thickness, rho, np.sqrt(k * thickness / rho))


loss = 0.05
light_w = (W_FILM[0], W_FILM[1] * (1 - loss), W_FILM[2] / np.sqrt(1 - loss))
oxide = (1.5, 2.2, 5.9)
k_weak, k_strong = 50.0, 500.0
heating, slope = 20.0, -4e-5
effects = [
    (f"W density {100 * loss:.0f}% low, same modulus",
     shift([light_w, SI, AL])),
    (f"{oxide[0]} nm oxide at both Si faces",
     shift([W_FILM, oxide, SI, oxide, AL])),
    (f"weak W/Si bond {k_weak:.0f} GPa/nm",
     shift([W_FILM, spring(k_weak), SI, AL])),
    (f"strong W/Si bond {k_strong:.0f} GPa/nm",
     shift([W_FILM, spring(k_strong), SI, AL])),
    (f"heating {heating:.0f} K at {slope:.0e} per K", heating * slope)]
spot = 5000.0
spot_scale = 0.5 * (v_si / (spot * w1))**2
plane_gap = 0.136
lattice = -(w_modes[-1] / v_si * plane_gap)**2 / 24
q_inner = 300.0

# Air loading: energy estimate against the complex resonance
temp, molar, pressure = 295.0, 0.029, const.atm
air_speed = np.sqrt(1.4 * const.R * temp / molar)
z_air = pressure * molar / (const.R * temp) * air_speed * 1e-6
final_u = amplitudes(w1, stack)[1][0]
q_air = w1 * weights1.sum() / (2 * z_air * (1 + final_u**2))


def open_residual(w):
    u, s = stack_matrix(w, stack) @ np.array([1.0, -1j * w * z_air])
    return s - 1j * w * z_air * u


w_open, dw = complex(w1), 1e-6
for _ in range(8):
    value = open_residual(w_open)
    w_open -= value * dw / (open_residual(w_open + dw) - value)
assert w_open.imag < 0
assert abs(-w_open.real / (2 * w_open.imag) / q_air - 1) < 1e-3
free_path = const.k * temp / (np.sqrt(2) * np.pi * 0.37e-9**2 * pressure)

print("Layers: thickness nm, density g/cm3, speed km/s, Z MRayl")
for name, (d, rho, v) in zip(("W ", "Si", "Al"), stack):
    print(f"  {name} {d:.0f}, {rho:.2f}, {v:.2f}, {rho * v:.2f}")
print(f"Travel time T: {travel_time(stack):.3f} ps")
print(f"Phase bound: {phase_bound(stack):.4f} rad")
print("n: stack GHz, bare Si GHz, n/(2T) GHz, w*T-n*pi rad")
for k, w in enumerate(w_modes):
    n = k + 1
    equal = n * 1000 / (2 * travel_time(stack))
    dev = w * travel_time(stack) - n * np.pi
    print(f"  {n}: {w * GHZ:.3f}, {uniform[k]:.3f}, {equal:.3f}, {dev:.4f}")
print(f"Largest relative difference from elements: {fem_error:.1e}")
print("Soft-joined plates: Si 300 nm / soft / Si 300 nm")
print(f"  soft layer nm, g/cm3, km/s: {soft_layer}")
print(f"  modes below {scan_end:.0f} GHz, elements: {fem_count}")
print(f"  same, phase count: {phase_count}")
print(f"  same, sign scan of step {scan_step:.0f} GHz: {coarse_count}")
print("Mode 1 energy fractions W, Si, Al: "
      + ", ".join(f"{x:.4f}" for x in fractions))
print(f"Mode 1 sensitivity to W: {100 * sensitivity:.3f} %/nm")
print(f"  the same: {f1 * sensitivity:.4f} GHz/nm")
print(f"30 nm W on bare Si, true shift: {100 * thick_shift:.2f} %")
print(f"  thin-film rule: {100 * thick_rule:.2f} %")
print(f"W thickness set: {true_d:.3f} nm, from {synthetic * GHZ:.4f} GHz")
print(f"W thickness recovered: {found_d:.3f} nm")
print("Neglected, mode 1: shift %, apparent change of W nm")
for label, value in effects:
    print(f"  {label}: {100 * value:.3f}, {value / sensitivity:.3f}")
print(f"Spot radius {spot / 1000:.0f} um, shift scale: {spot_scale:.1e}")
print(f"Si lattice dispersion, mode {N_MODES}, shift: {lattice:.1e}")
print(f"Assumed inner Q {q_inner:.0f}: width {1000 * f1 / q_inner:.1f} MHz")
print(f"  relative shift scale 1/(8Q^2): {1 / (8 * q_inner**2):.1e}")
print(f"Air-loading Q, continuum estimate: {q_air:.2e}")
print(f"Sound wavelength in air at f1: {air_speed / f1:.1f} nm")
print(f"Mean free path in air: {free_path * 1e9:.0f} nm")
print("PASS")
```

Printed output:

```
Layers: thickness nm, density g/cm3, speed km/s, Z MRayl
  W  30, 19.30, 5.20, 100.36
  Si 300, 2.33, 8.43, 19.64
  Al 20, 2.70, 6.40, 17.28
Travel time T: 44.481 ps
Phase bound: 0.8018 rad
n: stack GHz, bare Si GHz, n/(2T) GHz, w*T-n*pi rad
  1: 8.751, 14.050, 11.241, -0.6957
  2: 20.422, 28.100, 22.481, -0.5755
  3: 32.858, 42.150, 33.722, -0.2414
  4: 45.405, 56.200, 44.963, 0.1237
  5: 57.865, 70.250, 56.203, 0.4643
  6: 70.007, 84.300, 67.444, 0.7165
Largest relative difference from elements: 1.2e-08
Soft-joined plates: Si 300 nm / soft / Si 300 nm
  soft layer nm, g/cm3, km/s: (30.0, 1.1, 2.4)
  modes below 45 GHz, elements: 8
  same, phase count: 8
  same, sign scan of step 4 GHz: 2
Mode 1 energy fractions W, Si, Al: 0.1825, 0.7585, 0.0590
Mode 1 sensitivity to W: -0.608 %/nm
  the same: -0.0532 GHz/nm
30 nm W on bare Si, true shift: -33.79 %
  thin-film rule: -82.83 %
W thickness set: 27.300 nm, from 8.9040 GHz
W thickness recovered: 27.300 nm
Neglected, mode 1: shift %, apparent change of W nm
  W density 5% low, same modulus: 0.913, -1.501
  1.5 nm oxide at both Si faces: -1.057, 1.737
  weak W/Si bond 50 GPa/nm: -0.617, 1.015
  strong W/Si bond 500 GPa/nm: -0.062, 0.102
  heating 20 K at -4e-05 per K: -0.080, 0.132
Spot radius 5 um, shift scale: 4.7e-04
Si lattice dispersion, mode 6, shift: -2.1e-06
Assumed inner Q 300: width 29.2 MHz
  relative shift scale 1/(8Q^2): 1.4e-06
Air-loading Q, continuum estimate: 4.74e+04
Sound wavelength in air at f1: 39.3 nm
Mean free path in air: 66 nm
PASS
```
